# Interface Roughness and the Width of an Intersubband Line: a numerical check

```python
"""
Result under test: intrasubband interface roughness broadens an intersubband
line by the squared DIFFERENCE of the two subbands' roughness couplings,
  HWHM = (m D^2 Lam^2 / 2 hbar^2) * sum_i (F0_i - F1_i)^2
         * integral_0^pi exp(-q^2 Lam^2 / 4) dtheta,
not by half the sum of the two scattering rates (F0^2 + F1^2).
Symbols: m in-plane mass, D rms height and Lam correlation length of the
roughness, F_n energy shift of subband n per unit interface displacement,
q momentum transfer on the energy shell, HWHM half width at half maximum.
Units: eV and nm for the well; hbar = m = 1 for the wave propagation test.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import fft2, ifft2
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import i0e, j0

HBAR2_ME = const.hbar**2 / const.m_e / const.e * 1e18      # eV nm^2
HBAR_EV_PS = const.hbar / const.e * 1e12                   # eV ps


def half_width(mass_hb, height, corr, k_in, k_out, coupling_sq):
    """Closed formula; mass_hb = m / hbar^2."""
    angular = (np.pi * np.exp(-corr**2 * (k_in - k_out)**2 / 4)
               * i0e(corr**2 * k_in * k_out / 2))
    return 0.5 * mass_hb * height**2 * corr**2 * coupling_sq * angular


def spectral_density(q_squared, height, corr):
    return np.pi * height**2 * corr**2 * np.exp(-q_squared * corr**2 / 4)


# ---------- Test 1: waves in explicit random potentials ----------
# Subband n feels F_n * W(r). The total overlap of the two waves is the
# polarization seen by uniform light; the projection on the starting plane
# wave is the coherence of one momentum alone.
def propagate_ensemble(couplings, height, corr, samples, t_early, t_late):
    n_grid, dx, dt = 108, 0.6, 0.1
    axis = 2 * np.pi * np.fft.fftfreq(n_grid, dx)
    k_squared = axis[:, None]**2 + axis[None, :]**2
    kinetic = np.exp(-0.5j * k_squared * dt)
    root_density = np.sqrt(spectral_density(k_squared, height, corr)) / dx
    index = np.arange(n_grid)
    # lattice momenta of equal length but different direction
    starts = [(20, 5), (5, 20), (16, 13), (13, 16), (19, 8), (8, 19)]
    k_start = 2 * np.pi * np.hypot(*starts[0]) / (n_grid * dx)
    rng = np.random.default_rng(7)
    strengths = np.array(couplings)[:, None, None]
    early, late = round(t_early / dt), round(t_late / dt)
    total = {early: 0, late: 0}
    single = {early: 0, late: 0}
    for sample in range(samples):
        noise = rng.standard_normal((n_grid, n_grid))
        potential = ifft2(fft2(noise) * root_density).real
        half_kick = np.exp(-0.5j * dt * strengths * potential)
        nx, ny = starts[sample % len(starts)]
        plane = np.exp(2j * np.pi * (nx * index[:, None]
                                     + ny * index[None, :]) / n_grid)
        waves = np.repeat(plane[None], len(couplings), axis=0)
        for step in range(1, late + 1):
            waves = half_kick * ifft2(kinetic * fft2(half_kick * waves))
            if step in total:
                overlap = np.mean(waves[0].conj() * waves, axis=(1, 2))
                amplitude = np.mean(plane.conj() * waves, axis=(1, 2))
                total[step] = total[step] + overlap / samples
                single[step] = (single[step]
                                + amplitude[0].conj() * amplitude / samples)
    span = (late - early) * dt
    total_rate = np.log(abs(total[early]) / abs(total[late])) / span
    single_rate = np.log(abs(single[early]) / abs(single[late])) / span
    return k_start, total_rate, single_rate


sim_couplings = [1.0, 0.5, -1.0]
sim_height, sim_corr, sim_samples = 0.2, 1.0, 24
k_sim, total_rate, single_rate = propagate_ensemble(
    sim_couplings, sim_height, sim_corr, sim_samples, 2.0, 12.0)
print("WAVE PROPAGATION TEST (hbar = m = corr. length = 1)")
print(f"start momentum {k_sim:.3f}, rms potential {sim_height}, "
      f"samples {sim_samples}")
for j in (1, 2):
    f0, f1 = sim_couplings[0], sim_couplings[j]
    difference_law = half_width(1, sim_height, sim_corr, k_sim, k_sim,
                                (f0 - f1)**2)
    sum_law = half_width(1, sim_height, sim_corr, k_sim, k_sim,
                         f0**2 + f1**2)
    print(f"couplings {f0}, {f1}: difference law {difference_law:.5f}, "
          f"sum law {sum_law:.5f}")
    print(f"  measured decay, total polarization {total_rate[j]:.5f}")
    print(f"  measured decay, single momentum    {single_rate[j]:.5f}")
    # 20 %: sampling noise of 24 potentials plus orders beyond the second;
    # the two laws differ by factors of 5 and 2
    assert abs(total_rate[j] / difference_law - 1) < 0.20
    assert abs(single_rate[j] / sum_law - 1) < 0.20

# ---------- Worked example: one quantum well, rough round values ----------
mass, barrier, width = 0.043, 0.52, 8.0
height, corr, temperature = 0.10, 8.0, 300.0
mass_hb = mass / HBAR2_ME
kT = const.k * temperature / const.e


def level(n, well_width, barrier_mass=mass):
    """Energy of level n = 1, 2 from wave matching at the interfaces."""
    def mismatch(energy):
        k = np.sqrt(2 * mass_hb * energy)
        kappa = np.sqrt(2 * barrier_mass / HBAR2_ME * (barrier - energy))
        return (k * well_width - n * np.pi
                + 2 * np.arctan(k * barrier_mass / (mass * kappa)))
    return brentq(mismatch, 1e-9, barrier - 1e-9, xtol=1e-14)


def coupling_formula(n, well_width):
    energy = level(n, well_width)
    kappa = np.sqrt(2 * mass_hb * (barrier - energy))
    return 2 * energy / (well_width + 2 / kappa)


def coupling_derivative(n, barrier_mass=mass, step=1e-3):
    return -(level(n, width + step, barrier_mass)
             - level(n, width - step, barrier_mass)) / (2 * step)


def well_on_grid(field):
    """Levels and V_b |psi|^2 at both interfaces; field in V/nm."""
    dz, margin = 0.02, 8.0
    points = round((width + 2 * margin) / dz)
    z = (np.arange(points) + 0.5) * dz - margin
    profile = np.where((z > 0) & (z < width), 0.0, barrier)
    profile = profile + field * (z - width / 2)
    hop = 1 / (2 * mass_hb * dz**2)
    energies, states = eigh_tridiagonal(
        2 * hop + profile, -hop * np.ones(points - 1),
        select="i", select_range=(0, 1))
    density = states**2 / dz
    left, right = round(margin / dz), round((margin + width) / dz)
    edges = np.array([(density[i - 1] + density[i]) / 2
                      for i in (left, right)])
    return energies, barrier * edges        # rows: interface, columns: level


E0, E1 = level(1, width), level(2, width)
F0, F1 = coupling_formula(1, width), coupling_formula(2, width)
E10 = E1 - E0
grid_energies, grid_couplings = well_on_grid(0.0)
assert np.allclose(grid_energies, [E0, E1], rtol=3e-3)
assert np.allclose(grid_couplings, [[F0, F1], [F0, F1]], rtol=1e-2)
assert np.allclose([coupling_derivative(1), coupling_derivative(2)],
                   [F0, F1], rtol=1e-5)

# ---------- Test 2: spectrum of the roughness and golden-rule sum ----------
q_test = 0.2
transform = quad(lambda r: 2 * np.pi * r * j0(q_test * r) * height**2
                 * np.exp(-r**2 / corr**2), 0, 10 * corr)[0]
assert np.isclose(transform, spectral_density(q_test**2, height, corr),
                  rtol=1e-6)


def golden_rule_sum(k_in, energy_out, coupling_sq, smear):
    """pi * sum over final momenta, delta function smeared to a Gaussian."""
    dk = 0.0015
    axis = np.arange(-0.9, 0.9, dk)
    kx, ky = axis[:, None], axis[None, :]
    energy = (kx**2 + ky**2) / (2 * mass_hb)
    delta = (np.exp(-0.5 * ((energy - energy_out) / smear)**2)
             / (smear * np.sqrt(2 * np.pi)))
    density = spectral_density((kx - k_in)**2 + ky**2, height, corr)
    return np.pi * coupling_sq * np.sum(density * delta) * (dk / 2 / np.pi)**2


k_th = np.sqrt(2 * mass_hb * kT)
k_down = np.sqrt(2 * mass_hb * (kT + E10))
diff_sq = 2 * (F0 - F1)**2                  # two independent interfaces
sum_sq = 2 * (F0**2 + F1**2)
gamma = half_width(mass_hb, height, corr, k_th, k_th, diff_sq)
gamma_sum = half_width(mass_hb, height, corr, k_th, k_th, sum_sq)
gamma_inter = half_width(mass_hb, height, corr, k_th, k_down, 2 * F0 * F1)
gamma_brute = golden_rule_sum(k_th, kT, diff_sq, 0.001)
inter_brute = golden_rule_sum(k_th, kT + E10, 2 * F0 * F1, 0.003)
# 1 %: finite smearing of the delta function
assert np.isclose(gamma_brute, gamma, rtol=0.01)
assert np.isclose(inter_brute, gamma_inter, rtol=0.01)


def thermal_line_fwhm(tilt):
    """Boltzmann-weighted line; its centre moves by -tilt * energy.

    The momentum-dependent second-order level shifts caused by the
    roughness are omitted.
    """
    steps = 400
    energy = (np.arange(steps) + 0.5) * 12 * kT / steps
    k = np.sqrt(2 * mass_hb * energy)
    hwhm = half_width(mass_hb, height, corr, k, k, diff_sq)
    dx = 2e-5
    detuning = np.arange(-0.04, 0.04, dx)
    line = np.zeros_like(detuning)
    for e, g in zip(energy, hwhm):
        line += np.exp(-e / kT) * g / ((detuning + tilt * e)**2 + g**2)
    return dx * np.count_nonzero(line > line.max() / 2)


meV = 1e3
print("WELL (rough round values)")
print(f"mass {mass} m_e, barrier {barrier} eV, width {width} nm")
print(f"rms height {height} nm, correlation length {corr} nm, "
      f"T {temperature:.0f} K")
print(f"levels {E0*meV:.1f} and {E1*meV:.1f} meV, "
      f"spacing {E10*meV:.1f} meV")
print(f"couplings per interface F0 {F0*meV:.2f}, F1 {F1*meV:.2f} meV/nm")
print(f"difference F1-F0 {(F1-F0)*meV:.2f} meV/nm")
print(f"kT {kT*meV:.2f} meV, momentum at E=kT {k_th:.4f} 1/nm")
x_th = k_th**2 * corr**2 / 2
print(f"x = k^2 Lam^2/2 = {x_th:.4f}, exp(-x) I0(x) = {i0e(x_th):.4f}")
print(f"HWHM at E=kT {gamma*meV:.3f} meV, FWHM {2*gamma*meV:.3f} meV")
print(f"FWHM by momentum sum {2*gamma_brute*meV:.3f} meV")
print(f"FWHM by the sum law (wrong) {2*gamma_sum*meV:.3f} meV")
print(f"ratio difference law / sum law {gamma/gamma_sum:.3f}")
gamma_zero = half_width(mass_hb, height, corr, 0.0, 0.0, diff_sq)
print(f"FWHM at E=0 {2*gamma_zero*meV:.3f} meV")
print(f"thermal line FWHM, roughness level shifts omitted {thermal_line_fwhm(0.0)*meV:.2f} meV")

# ---------- Rough size of some effects the model leaves out ----------
# Nonparabolicity enters below only through the in-plane masses. In the
# quantization it also lowers the squared coupling difference, to roughly
# half, which is far more than the few-percent corrections listed here.
# The roughness level shifts, omitted from the thermal line, partly cancel
# the nonparabolic spread and make that line markedly narrower.
print("NEGLECTED EFFECTS")
print(f"intersubband roughness adds to FWHM {2*gamma_inter*meV:.3f} meV")
kane_gap = 0.8                              # rough nonparabolicity energy, eV
mass_ratio = (1 + E1 / kane_gap) / (1 + E0 / kane_gap)
tilt = 1 - 1 / mass_ratio
print(f"nonparabolicity energy (rough) {kane_gap} eV, "
      f"mass ratio upper/lower {mass_ratio:.3f}")
print(f"spread of transition energy over kT {tilt*kT*meV:.2f} meV")
print(f"thermal line FWHM with this spread, roughness level shifts omitted {thermal_line_fwhm(tilt)*meV:.2f}"
      " meV")
barrier_mass = 0.075                        # rough
heavy_diff = (coupling_derivative(2, barrier_mass)
              - coupling_derivative(1, barrier_mass))
print(f"barrier mass {barrier_mass} m_e (rough): F1-F0 "
      f"{heavy_diff*meV:.2f} meV/nm")
print(f"  FWHM, couplings taken at zero in-plane momentum, changes by factor {(heavy_diff/(F1-F0))**2:.3f}")
field_kv_cm = 50.0
_, biased = well_on_grid(field_kv_cm * 1e-4)
biased_sq = np.sum((biased[:, 0] - biased[:, 1])**2)
unbiased_sq = np.sum((grid_couplings[:, 0] - grid_couplings[:, 1])**2)
print(f"bias field {field_kv_cm:.0f} kV/cm: FWHM changes by factor "
      f"{biased_sq/unbiased_sq:.3f}")
wide = coupling_formula(2, width + height) - coupling_formula(1, width + height)
print(f"well wider by rms height: F1-F0 changes by "
      f"{100*(wide/(F1-F0)-1):.1f} %")
for label, lifetime in (("upper-level phonon emission", 1.0),
                        ("intrasubband phonon scattering", 0.2)):
    print(f"{label}, rough time {lifetime} ps: hbar/time "
          f"{HBAR_EV_PS/lifetime*meV:.2f} meV")
sheet_cm2 = 1e11
sheet = sheet_cm2 * 1e-14                   # 1/nm^2
fermi = np.pi * sheet / mass_hb
print(f"sheet density {sheet_cm2:.0e} 1/cm2: Fermi energy at T=0 "
      f"{fermi*meV:.2f} meV")
permittivity = 13.0                         # rough
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
screening = 2 * np.pi * coulomb / permittivity * sheet / kT
print(f"relative permittivity {permittivity:.0f} (rough): "
      f"screening wavenumber x Lam {screening*corr:.3f}")
print(f"HWHM/E at E=kT {gamma/kT:.4f}")
print(f"HWHM x Lam/(hbar v) at E=kT {gamma*corr*mass_hb/k_th:.4f}")
print(f"share of carriers with E below HWHM(E=0) "
      f"{100*(1-np.exp(-gamma_zero/kT)):.1f} %")
kappa_upper = np.sqrt(2 * mass_hb * (barrier - E1))
print(f"upper-level density decay length in barrier "
      f"{1/(2*kappa_upper):.2f} nm")
print("done: every assertion held")
```

Output:

```
WAVE PROPAGATION TEST (hbar = m = corr. length = 1)
start momentum 1.999, rms potential 0.2, samples 24
couplings 1.0, 0.5: difference law 0.00485, sum law 0.02425
  measured decay, total polarization 0.00481
  measured decay, single momentum    0.02378
couplings 1.0, -1.0: difference law 0.07759, sum law 0.03879
  measured decay, total polarization 0.07638
  measured decay, single momentum    0.03851
WELL (rough round values)
mass 0.043 m_e, barrier 0.52 eV, width 8.0 nm
rms height 0.1 nm, correlation length 8.0 nm, T 300 K
levels 76.7 and 291.7 meV, spacing 215.0 meV
couplings per interface F0 14.16, F1 48.86 meV/nm
difference F1-F0 34.70 meV/nm
kT 25.85 meV, momentum at E=kT 0.1708 1/nm
x = k^2 Lam^2/2 = 0.9337, exp(-x) I0(x) = 0.4836
HWHM at E=kT 0.661 meV, FWHM 1.321 meV
FWHM by momentum sum 1.321 meV
FWHM by the sum law (wrong) 2.840 meV
ratio difference law / sum law 0.465
FWHM at E=0 2.732 meV
thermal line FWHM, roughness level shifts omitted 1.22 meV
NEGLECTED EFFECTS
intersubband roughness adds to FWHM 0.055 meV
nonparabolicity energy (rough) 0.8 eV, mass ratio upper/lower 1.245
spread of transition energy over kT 5.09 meV
thermal line FWHM with this spread, roughness level shifts omitted 7.60 meV
barrier mass 0.075 m_e (rough): F1-F0 34.60 meV/nm
  FWHM, couplings taken at zero in-plane momentum, changes by factor 0.995
bias field 50 kV/cm: FWHM changes by factor 0.984
well wider by rms height: F1-F0 changes by -1.9 %
upper-level phonon emission, rough time 1.0 ps: hbar/time 0.66 meV
intrasubband phonon scattering, rough time 0.2 ps: hbar/time 3.29 meV
sheet density 1e+11 1/cm2: Fermi energy at T=0 5.57 meV
relative permittivity 13 (rough): screening wavenumber x Lam 0.215
HWHM/E at E=kT 0.0256
HWHM x Lam/(hbar v) at E=kT 0.0175
share of carriers with E below HWHM(E=0) 5.1 %
upper-level density decay length in barrier 0.99 nm
done: every assertion held
```
